**Averaging time of a balanced telegraph junction**

For exponential dwells of mean `tau` in each state, the fraction of a record of length `T` spent in state 1 has long-time standard error `eps = sqrt(tau/(4T))`. With `tau` = 10 ns and `eps` = 0.01 this gives `T` = 25 µs. The program asserts that the finite-time variance formula agrees with a matrix-exponential generating function, for equal and unequal dwells, and that simulated jump records agree within sampling tolerance. It also tests the effects of discrete sampling, readout noise and a minimum dwell time. For a macrospin with a barrier of 2.3 kT, it compares the correlation integral from diagonalization with quadrature, and it tests the response to an energy tilt and the equivalence of spin torque and field. The output shows a simulated standard error of 0.00974 at 25 µs, from 4000 records. It also shows that about 63 µT or 6 nA shifts the macrospin's state probability by 0.01, a bias that longer averaging does not remove. The device parameters are rough typical values; the 10 ns dwell time is imposed and does not follow from them.

## Verification by program

```python
"""Averaging time of a two-state (telegraph) magnetic tunnel junction.

Result under test: for exponential dwells of mean tau in both states, the
fraction of time T spent in state 1 has standard error sqrt(tau/(4 T)).
Hence T = tau/(4 eps^2): 25 microseconds for tau = 10 ns and eps = 0.01.
Symbols: p = probability of state 1, tau_c = correlation time,
eps = standard error, E = energy barrier, z = cosine of the macrospin angle.
Times are in ns unless a name says otherwise; device quantities are in SI.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, eigh_tridiagonal
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def average_variance(T, tau0, tau1):
    """Derived variance of the time fraction in state 1."""
    p = tau1 / (tau0 + tau1)
    tc = tau0 * tau1 / (tau0 + tau1)
    return 2*p*(1-p)*tc/T * (1 - tc/T*(1 - np.exp(-T/tc)))


def generating_variance(T, tau0, tau1):
    """Same variance from the generating function of the jump process."""
    p = tau1 / (tau0 + tau1)
    G = np.array([[-1/tau0, 1/tau1], [1/tau0, -1/tau1]])
    D = np.diag([-p, 1-p]) / T
    start = np.array([1-p, p])
    h = 0.01

    def moment(theta):
        return np.sum(expm((G + theta*D)*T) @ start)
    return (moment(h) - 2*moment(0.0) + moment(-h)) / h**2


for t0, t1 in [(10.0, 10.0), (4.0, 16.0), (30.0, 7.0)]:
    for T in [3.0, 40.0, 500.0]:
        assert np.isclose(average_variance(T, t0, t1),
                          generating_variance(T, t0, t1), rtol=1e-4)

# Main estimate
tau, eps = 10.0, 0.01
tau_c = tau / 2
T_need = tau / (4*eps**2)
T_exact = brentq(lambda T: average_variance(T, tau, tau) - eps**2,
                 100.0, 1e6)
assert abs(T_exact/T_need - 1) < 1e-3
n_independent = 0.25 / eps**2


def simulated_fractions(T, mean, minimum, trials=4000, batch=500):
    """Time fractions from explicit sequences of random dwells."""
    result = []
    n_dwell = int(1.2*T/mean)
    for _ in range(trials // batch):
        dwell = minimum + rng.exponential(mean-minimum, (batch, n_dwell))
        ends = np.cumsum(dwell, axis=1)
        assert ends[:, -1].min() > T
        ends = np.minimum(ends, T)
        spent = np.diff(ends, axis=1, prepend=0.0)
        fraction = spent[:, ::2].sum(axis=1) / T
        swap = rng.random(batch) < 0.5
        result.append(np.where(swap, 1-fraction, fraction))
    return np.concatenate(result)


# 4000 trials fix a standard deviation to about 1.1 percent
sim = simulated_fractions(T_need, tau, 0.0)
sim_se = sim.std(ddof=1)
assert abs(sim_se/eps - 1) < 0.04
assert abs(sim.mean() - 0.5) < 4*eps/np.sqrt(len(sim))

# Dwells with a minimum length: narrower distribution, smaller error
min_dwell = 1.0
cv = (tau - min_dwell) / tau
sim_min_se = simulated_fractions(T_need, tau, min_dwell).std(ddof=1)
assert abs(sim_min_se/(cv*eps) - 1) < 0.04
T_min_dwell = cv**2 * T_need


# Discrete sampling: explicit covariance sum against the closed factor
def sampling_factor(d):
    x = d / (2*tau_c)
    return x / np.tanh(x)


for d in [1.0, 10.0]:
    n = int(round(T_need/d))
    lag = np.arange(1, n)
    total = 0.25/n*(1 + 2*np.sum((1-lag/n)*np.exp(-lag*d/tau_c)))
    assert np.isclose(total/eps**2, sampling_factor(d), rtol=1e-3)

# Readout noise, tested on a short record where it is large
d_sample, noise_test, n_test = 1.0, 2.0, 2500
flip_prob = (1 - np.exp(-d_sample/tau_c)) / 2
means = []
for _ in range(8):
    flips = (rng.random((500, n_test)) < flip_prob).astype(np.uint8)
    flips[:, 0] = rng.integers(0, 2, 500)
    state = np.bitwise_xor.accumulate(flips, axis=1)
    noise = noise_test * rng.standard_normal((500, n_test))
    means.append((state + noise).mean(axis=1))
measured_var = np.concatenate(means).var(ddof=1)
predicted_var = (average_variance(n_test*d_sample, tau, tau)
                 * sampling_factor(d_sample) + noise_test**2/n_test)
assert abs(measured_var/predicted_var - 1) < 0.09  # 4 sigma of 4000 trials
noise_step = 0.3
noise_share = noise_step**2 / (T_need/d_sample) / eps**2

# Device: rough typical low-barrier perpendicular CoFeB/MgO junction
temp, tau_attempt = 300.0, 1.0
diameter, thickness, Ms = 40e-9, 1.5e-9, 1.0e6
alpha, eta = 0.01, 0.6
kT = const.k * temp
barrier = np.log(tau/tau_attempt)
barrier_J = barrier * kT
moment = Ms * np.pi*diameter**2/4 * thickness
tau_warm = tau_attempt * np.exp(barrier_J/(const.k*(temp+10)))


def macrospin_modes(b, n=800):
    """Relaxation rates, unit 1/(2 tau_N), and weights of sign(z)/2."""
    h = 2/n
    z = -1 + h*(np.arange(n)+0.5)
    edge = -1 + h*np.arange(1, n)
    w = np.exp(b*z**2)
    g = (1-edge**2)*np.exp(b*edge**2)/h**2
    diag = (np.append(g, 0) + np.insert(g, 0, 0)) / w
    rate, vec = eigh_tridiagonal(diag, -g/np.sqrt(w[1:]*w[:-1]))
    weight = (vec.T @ (0.5*np.sign(z)*np.sqrt(w/w.sum())))**2
    return rate[1:], weight[1:]


free_rates, _ = macrospin_modes(0.0)
assert np.allclose(free_rates[:3], [2, 6, 12], rtol=1e-3)
rates, weights = macrospin_modes(barrier)
assert np.isclose(weights.sum(), 0.25, rtol=1e-8)
corr_modes = np.sum(weights/rates)
Z = quad(lambda z: np.exp(barrier*z*z), -1, 1)[0]


def flux_term(z):
    inner = quad(lambda y: np.exp(barrier*y*y), -1, z)[0] / (2*Z)
    return inner**2 / ((1-z*z)*np.exp(barrier*z*z)/Z)


corr_quad = 2*quad(flux_term, -1, 0)[0]
assert np.isclose(corr_modes, corr_quad, rtol=1e-3)
well_factor = corr_quad * rates[0] / 0.25
slow_share = weights[0] / 0.25

# Energy tilt that shifts p by eps, for two states and for the macrospin
tilt = np.log((0.5+eps)/(0.5-eps))
mean_abs_z = 2*quad(lambda z: z*np.exp(barrier*z*z), 0, 1)[0]/Z
tilt_spin = tilt / mean_abs_z


def upper_probability(t):
    def boltz(z):
        return np.exp(barrier*z*z + t*z/2)
    up, down = quad(boltz, 0, 1)[0], quad(boltz, -1, 0)[0]
    return up/(up+down)


assert abs(upper_probability(tilt_spin) - 0.5 - eps) < 1e-5
B_two = tilt*kT/(2*moment)
B_spin = tilt_spin*kT/(2*moment)


def z_velocity(m, field, torque):
    """Implicit damped precession equation solved for dz/dt (gamma = 1)."""
    axis = np.array([0.0, 0.0, 1.0])
    cross = np.array([[0, -m[2], m[1]], [m[2], 0, -m[0]],
                      [-m[1], m[0], 0]])
    force = (-field*np.cross(m, axis)
             - torque*np.cross(m, np.cross(m, axis)))
    return np.linalg.solve(np.eye(3) - alpha*cross, force)[2]


for _ in range(5):
    m = rng.standard_normal(3)
    m /= np.linalg.norm(m)
    assert np.isclose(z_velocity(m, 0.0, 0.02),
                      z_velocity(m, 0.02/alpha, 0.0), rtol=1e-8)

tilt_per_amp = const.hbar*eta/(const.e*alpha)
I_two = tilt*kT/tilt_per_amp
I_spin = tilt_spin*kT/tilt_per_amp
I_read = 1e-6
tilt_read = tilt_per_amp*I_read/kT
B_compensate = tilt_per_amp*I_read/(2*moment)
B_earth = 50e-6
p_earth = upper_probability(2*moment*B_earth/kT)

print("INPUTS AND MAIN ESTIMATE")
print(f"mean dwell time in each state: {tau:.1f} ns")
print(f"target standard error of p: {eps:.3f}")
print(f"correlation time: {tau_c:.1f} ns")
print(f"independent samples needed: {n_independent:.0f}")
print(f"time per effective sample: {2*tau_c:.1f} ns")
print(f"averaging time, long-time formula: {T_need/1000:.3f} us")
print(f"averaging time, finite-T formula: {T_exact/1000:.3f} us")
print(f"simulated standard error at 25 us: {sim_se:.5f}")
print(f"simulated records: {len(sim)}")
print("READOUT AND DWELL STATISTICS")
print(f"variance factor, 1 ns sampling: {sampling_factor(1.0):.4f}")
print(f"variance factor, 10 ns sampling: {sampling_factor(10.0):.4f}")
print(f"readout noise per 1 ns sample: {noise_step:.2f} signal steps")
print(f"variance added by that noise: {100*noise_share:.2f} %")
print(f"minimum dwell assumed: {min_dwell:.1f} ns")
print(f"dwell CV with that minimum: {cv:.2f}")
print(f"averaging time with that minimum: {T_min_dwell/1000:.2f} us")
print(f"simulated error with that minimum: {sim_min_se:.5f}")
print("DEVICE (rough typical values)")
print(f"temperature: {temp:.0f} K")
print(f"attempt time: {tau_attempt:.1f} ns")
print(f"diameter: {diameter*1e9:.0f} nm")
print(f"free-layer thickness: {thickness*1e9:.1f} nm")
print(f"magnetization: {Ms/1000:.0f} kA/m")
print(f"damping: {alpha:.3f} (dimensionless)")
print(f"spin-torque efficiency: {eta:.2f} (dimensionless)")
print(f"magnetic moment: {moment:.3e} A m^2")
print(f"barrier: {barrier:.3f} kT")
print(f"barrier energy: {barrier_J/const.e*1000:.1f} meV")
print(f"dwell time 10 K warmer, barrier energy fixed: {tau_warm:.2f} ns")
print(f"averaging time 10 K warmer, barrier energy fixed: "
      f"{tau_warm/(4*eps**2)/1000:.2f} us")
print("MACROSPIN AT THIS BARRIER")
print(f"slowest-mode share of variance: {slow_share:.4f}")
print(f"integrated/slowest correlation time: {well_factor:.4f}")
print(f"averaging time at equal slowest time: "
      f"{well_factor*T_need/1000:.2f} us")
print(f"mean |z|: {mean_abs_z:.4f}")
print("BIAS THAT SHIFTS p BY 0.01")
print(f"energy tilt, two-state: {tilt:.5f} kT")
print(f"energy tilt, two-state: {tilt*kT/const.e*1000:.3f} meV")
print(f"field, two-state: {B_two*1e6:.1f} uT")
print(f"field, macrospin: {B_spin*1e6:.1f} uT")
print(f"current, two-state: {I_two*1e9:.2f} nA")
print(f"current, macrospin: {I_spin*1e9:.2f} nA")
print("LARGER BIASES")
print(f"rough geomagnetic field on axis: {B_earth*1e6:.0f} uT")
print(f"macrospin p in that field: {p_earth:.4f}")
print(f"read current: {I_read*1e6:.1f} uA")
print(f"tilt from that current: {tilt_read:.2f} kT")
print(f"compensating field: {B_compensate*1000:.2f} mT")
print("all tests passed")
```

Output:

```
INPUTS AND MAIN ESTIMATE
mean dwell time in each state: 10.0 ns
target standard error of p: 0.010
correlation time: 5.0 ns
independent samples needed: 2500
time per effective sample: 10.0 ns
averaging time, long-time formula: 25.000 us
averaging time, finite-T formula: 24.995 us
simulated standard error at 25 us: 0.00974
simulated records: 4000
READOUT AND DWELL STATISTICS
variance factor, 1 ns sampling: 1.0033
variance factor, 10 ns sampling: 1.3130
readout noise per 1 ns sample: 0.30 signal steps
variance added by that noise: 3.60 %
minimum dwell assumed: 1.0 ns
dwell CV with that minimum: 0.90
averaging time with that minimum: 20.25 us
simulated error with that minimum: 0.00890
DEVICE (rough typical values)
temperature: 300 K
attempt time: 1.0 ns
diameter: 40 nm
free-layer thickness: 1.5 nm
magnetization: 1000 kA/m
damping: 0.010 (dimensionless)
spin-torque efficiency: 0.60 (dimensionless)
magnetic moment: 1.885e-18 A m^2
barrier: 2.303 kT
barrier energy: 59.5 meV
dwell time 10 K warmer, barrier energy fixed: 9.28 ns
averaging time 10 K warmer, barrier energy fixed: 23.21 us
MACROSPIN AT THIS BARRIER
slowest-mode share of variance: 0.9133
integrated/slowest correlation time: 0.9161
averaging time at equal slowest time: 22.90 us
mean |z|: 0.7006
BIAS THAT SHIFTS p BY 0.01
energy tilt, two-state: 0.04001 kT
energy tilt, two-state: 1.034 meV
field, two-state: 44.0 uT
field, macrospin: 62.7 uT
current, two-state: 4.20 nA
current, macrospin: 5.99 nA
LARGER BIASES
rough geomagnetic field on axis: 50 uT
macrospin p in that field: 0.5080
read current: 1.0 uA
tilt from that current: 9.53 kT
compensating field: 10.48 mT
all tests passed
```
